# Piezoelectric potential of a cuboidal zincblende dot: separating cutoff and cell errors: a program that tests the result

```python
"""Piezoelectric potential of a cuboidal zincblende dot.
Result under test: phi(k) = -2i P chi(k) kx ky kz F(k), with
P = e14*misfit*(C11+2*C12)/permittivity and F the cubic elastic response.
Periodic-cell error: V*x*y*z*(kappa/L^5 + kappa1/L^7 + kappa2/L^9 + ...).
V is dot volume and L cell side. Diagonal strain converges as L^-3.
Lengths are nm, elastic constants GPa, potentials V, e14 and B in C/m^2.
Material inputs are rough typical values for InGaAs (30% In) in GaAs.
An isolated dot is treated separately, by an angular integral over corners.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.special import gamma

SIZE = np.array([12.0, 12.0, 6.0])
HALF = SIZE / 2
VOLUME = np.prod(SIZE)
MISFIT = 0.02
E14 = -0.20
EPS_R = 13.0
EPS = EPS_R * const.epsilon_0
CUBIC = (120.0, 54.0, 60.0)
ISO = (120.0, 54.0, 33.0)
INDIUM = 0.30
INAS_C = (83.0, 45.0, 40.0)
INAS_E14 = -0.10
INAS_EPS = 15.0
B114, B124, B156 = -0.5, -4.0, -0.4
KMAX = 20.0
SIGNS = np.array(list(itertools.product([-1, 1], repeat=3)))
CORNERS = SIGNS * HALF
PARITY = np.prod(SIGNS, axis=1)


def strength(c):
    """P in V GPa/nm; the elastic response supplies 1/GPa."""
    return E14 * MISFIT * (c[0] + 2 * c[1]) / EPS * 1e-9


def response(x2, y2, z2, c):
    """F(k) from squared wavevector components."""
    c11, c12, c44 = c
    k2 = x2 + y2 + z2
    an, b = c11 - c12 - 2 * c44, c12 + c44
    dx, dy, dz = c44 * k2 + an * x2, c44 * k2 + an * y2, c44 * k2 + an * z2
    yz, zx, xy = dy * dz, dz * dx, dx * dy
    det = dx * yz + b * (x2 * yz + y2 * zx + z2 * xy)
    return (yz + zx + xy) / (k2 * det)


def periodic_potential(points, cell, c, kmax=KMAX, blur=0.0):
    """Fourier sum over positive wavevectors, with a smooth cutoff."""
    points = np.atleast_2d(points)
    n = int(round(kmax * cell / (2 * np.pi)))
    k = 2 * np.pi / cell * np.arange(1, n + 1)
    sx, sy, sz = [np.sin(np.outer(points[:, i], k)) * np.sin(k * HALF[i])
                  for i in range(3)]
    y2, z2 = k[:, None]**2, k[None, :]**2
    total = np.zeros(len(points))
    for i in range(n):
        k2 = k[i]**2 + y2 + z2
        q4 = (k2 / kmax**2)**2
        f = response(k[i]**2, y2, z2, c)
        f = f * np.exp(-36 * q4 * q4 - 0.5 * k2 * blur**2)
        total += sx[:, i] * np.sum((sy @ f) * sz, axis=1)
    return -128 * strength(c) * total / cell**3


def isolated_potential(points, c, nodes=40):
    """Isolated dot: angular integral in a frame along each separation."""
    points = np.atleast_2d(points)
    x, w = np.polynomial.legendre.leggauss(nodes)
    x, w = (x + 1) / 2, w / 2
    az = 2 * np.pi * (np.arange(2 * nodes) + 0.5) / (2 * nodes)
    cosine = np.repeat(x, len(az))
    sine = np.sqrt(1 - cosine**2)
    ca, sa = np.tile(np.cos(az), nodes), np.tile(np.sin(az), nodes)
    weight = np.repeat(w * x, len(az)) * 2 * np.pi / len(az) * 2
    total = np.zeros(len(points))
    for corner, sign in zip(CORNERS, PARITY):
        d = points - corner
        r = np.linalg.norm(d, axis=1)
        e3 = np.where(r[:, None] > 0, d / np.maximum(r, 1e-30)[:, None],
                      np.array([0.0, 0.0, 1.0]))
        helper = np.eye(3)[np.argmin(np.abs(e3), axis=1)]
        e1 = np.cross(helper, e3)
        e1 /= np.linalg.norm(e1, axis=1)[:, None]
        e2 = np.cross(e3, e1)
        n2 = [(np.outer(e3[:, i], cosine) + np.outer(e1[:, i], sine * ca)
               + np.outer(e2[:, i], sine * sa))**2 for i in range(3)]
        total += sign * r * (response(n2[0], n2[1], n2[2], c) @ weight)
    return strength(c) * total / (8 * np.pi**2)


def isotropic_closed(points):
    points = np.atleast_2d(points)
    r = np.linalg.norm(points[:, None, :] - CORNERS, axis=2)
    return 3 * strength(ISO) / (4 * np.pi * ISO[0]) * (r @ PARITY)


def isotropic_shear(point, i):
    """Shear strain e_jl, with i,j,l cyclic, from four charged edges."""
    j, l = (i + 1) % 3, (i + 2) % 3
    total = 0.0
    for sj, sl in itertools.product([-1, 1], repeat=2):
        rho = np.hypot(point[j] - sj * HALF[j], point[l] - sl * HALF[l])
        total += sj * sl * (np.arcsinh((point[i] + HALF[i]) / rho)
                            - np.arcsinh((point[i] - HALF[i]) / rho))
    return -MISFIT * (ISO[0] + 2 * ISO[1]) / (4 * np.pi * ISO[0]) * total


def error_coefficients(point, c, nmax=32, nodes=80):
    """Predicted coefficients of L^-5, L^-7, L^-9 in the cell error.
    Each is a smoothly cut lattice sum minus the matching integral.
    """
    a2, x2 = HALF**2, np.asarray(point)**2
    alpha = (a2 + x2) / 6
    beta = (a2**2 + x2**2) / 120 + a2 * x2 / 36

    def summands(s):
        base = s[0] * s[1] * s[2] * response(s[0], s[1], s[2], c)
        first = -sum(alpha[i] * s[i] for i in range(3))
        second = sum(beta[i] * s[i]**2 for i in range(3))
        for i, j in ((0, 1), (1, 2), (2, 0)):
            second = second + alpha[i] * alpha[j] * s[i] * s[j]
        return base, base * first, base * second

    squares = np.arange(1, nmax + 1, dtype=float)**2
    lattice = np.meshgrid(squares, squares, squares, indexing="ij")
    cutoff = np.exp(-36 * (sum(lattice) / nmax**2)**4)
    z, w = np.polynomial.legendre.leggauss(nodes)
    az = 2 * np.pi * (np.arange(2 * nodes) + 0.5) / (2 * nodes)
    rim = (1 - z**2)[:, None]
    sphere = [rim * np.cos(az)**2, rim * np.sin(az)**2,
              (z**2)[:, None] * np.ones_like(az)]
    solid = w[:, None] * 2 * np.pi / len(az)
    result = []
    for j, (on_lattice, on_sphere) in enumerate(
            zip(summands(lattice), summands(sphere))):
        power = 5 + 2 * j
        radial = nmax**power * 36**(-power / 8) * gamma(power / 8) / 8
        value = 8 * np.sum(on_lattice * cutoff)
        value -= np.sum(on_sphere * solid) * radial
        result.append(value * (2 * np.pi)**(2 + 2 * j))
    return -2 * strength(c) * VOLUME * np.prod(point) * np.array(result)


def error_terms(coefficients, cell):
    return coefficients / cell**np.array([5.0, 7.0, 9.0])


def centre_strain(cell, c):
    """Diagonal total strain at the centre of the periodic dot."""
    c11, c12, c44 = c
    n = int(round(KMAX * cell / (2 * np.pi)))
    k = 2 * np.pi / cell * np.arange(n + 1)
    mult = np.where(k > 0, 2.0, 1.0)
    g = [mult * SIZE[i] * np.sinc(k * SIZE[i] / (2 * np.pi)) for i in range(3)]
    y2, z2 = k[:, None]**2, k[None, :]**2
    plane = np.outer(g[1], g[2])
    an, out = c11 - c12 - 2 * c44, np.zeros(3)
    for i in range(n + 1):
        k2 = k[i]**2 + y2 + z2
        if i == 0:
            k2[0, 0] = 1.0
        ratios = [s / (c44 * k2 + an * s) for s in (k[i]**2, y2, z2)]
        q4 = (k2 / KMAX**2)**2
        common = g[0][i] * plane * np.exp(-36 * q4 * q4)
        common = common / (1 + (c12 + c44) * sum(ratios))
        out += [np.sum(common * t) for t in ratios]
    return MISFIT * (c11 + 2 * c12) * out / cell**3


def grid_potential(n, cell, blur, quadratic=False, contrast=False):
    """Full strain tensor on a grid; allows nonlinear or varying response."""
    c11, c12, c44 = CUBIC
    k1 = 2 * np.pi * np.fft.fftfreq(n, cell / n)
    k = np.meshgrid(k1, k1, k1, indexing="ij")
    k2 = k[0]**2 + k[1]**2 + k[2]**2
    chi = np.exp(-0.5 * k2 * blur**2) * (n / cell)**3
    for i in range(3):
        chi = chi * SIZE[i] * np.sinc(k[i] * SIZE[i] / (2 * np.pi))
    k2[0, 0, 0] = 1.0
    d = [c44 * k2 + (c11 - c12 - 2 * c44) * q**2 for q in k]
    s = sum(q**2 / di for q, di in zip(k, d))
    common = MISFIT * (c11 + 2 * c12) * chi / (1 + (c12 + c44) * s)
    e = {}
    for i in range(3):
        for j in range(i, 3):
            value = common * k[i] * k[j] * 0.5 * (1 / d[i] + 1 / d[j])
            e[i, j] = e[j, i] = np.fft.ifftn(value).real
    shape = np.fft.ifftn(chi).real
    el = [e[i, i] - MISFIT * shape for i in range(3)]
    local = E14 + contrast * INDIUM * (INAS_E14 - E14) * shape
    kp = 0
    for i in range(3):
        j, l = (i + 1) % 3, (i + 2) % 3
        p = 2 * local * e[j, l]
        if quadratic:
            p = p + 2 * e[j, l] * (B114 * el[i] + B124 * (el[j] + el[l]))
            p = p + 4 * B156 * e[i, j] * e[i, l]
        kp = kp + k[i] * np.fft.fftn(p)
    return np.fft.ifftn(-1j * kp / (EPS * k2)).real * 1e-9


# Full-tensor elasticity and Poisson equation against the reduced formula.
delta = np.eye(3)
c11, c12, c44 = CUBIC
stiff = (c12 * np.einsum("ij,kl->ijkl", delta, delta)
         + c44 * (np.einsum("ik,jl->ijkl", delta, delta)
                  + np.einsum("il,jk->ijkl", delta, delta)))
for i in range(3):
    stiff[i, i, i, i] += c11 - c12 - 2 * c44
piezo = np.zeros((3, 3, 3))
for perm in itertools.permutations(range(3)):
    piezo[perm] = E14
rng = np.random.default_rng(4)
for k in rng.normal(size=(20, 3)):
    matrix = np.einsum("ijkl,j,l->ik", stiff, k, k)
    force = -1j * np.einsum("ijkl,j,kl->i", stiff, k, MISFIT * delta)
    u = np.linalg.solve(matrix, force)
    strain = 0.5j * (np.outer(k, u) + np.outer(u, k))
    polar = np.einsum("ijk,jk->i", piezo, strain)
    direct = -1j * (k @ polar) / (EPS * (k @ k)) * 1e-9
    formula = -2j * strength(CUBIC) * np.prod(k) * response(*(k**2), CUBIC)
    assert np.isclose(direct, formula, rtol=1e-9, atol=1e-15)

# Real-space Poisson equation for the isotropic closed form.
step = 0.02
for point in np.array([[2.1, 3.2, 1.1], [8.0, 7.0, 5.0]]):
    laplace, divergence = 0.0, 0.0
    for i in range(3):
        shift = step * delta[i]
        values = isotropic_closed([point - shift, point, point + shift])
        laplace += (values[0] - 2 * values[1] + values[2]) / step**2
        divergence += (isotropic_shear(point + shift, i)
                       - isotropic_shear(point - shift, i)) / (2 * step)
    source = 2 * E14 / EPS * divergence * 1e-9
    assert np.isclose(laplace, source, rtol=1e-3)

# Isolated solution: isotropic limit, quadrature, parity and far field.
probe = np.array([3.0, 3.0, 1.5])
second = np.array([4.5, 1.5, 1.0])
points = np.array([probe, second, HALF])
assert np.allclose(isolated_potential(points, ISO),
                   isotropic_closed(points), rtol=1e-8)
isolated = isolated_potential(points, CUBIC, 72)
assert np.allclose(isolated, isolated_potential(points, CUBIC, 56),
                   rtol=0, atol=1e-9)
for i in range(3):
    mirrored = second.copy()
    mirrored[i] *= -1
    assert np.isclose(isolated_potential(mirrored, CUBIC)[0],
                      -isolated[1], rtol=1e-7)
diagonal = np.ones(3) / np.sqrt(3)
far = isolated_potential([150 * diagonal, 300 * diagonal], CUBIC)
far_exponent = np.log2(far[0] / far[1])
assert abs(far_exponent - 2) < 0.05
scale = np.linspace(0, 2, 9)
scan = np.array(list(itertools.product(scale, repeat=3))) * HALF
scan_values = np.abs(isolated_potential(scan, CUBIC, 12))
assert np.allclose(scan[np.argmax(scan_values)], HALF)

# Isotropic cell error: explicit images, exponent and predicted terms.
iso_cells = np.array([48.0, 60.0])
iso_errors = np.array([(periodic_potential(probe, L, ISO)
                        - isotropic_closed(probe))[0] for L in iso_cells])
image_sums = []
for m in (8, 16):
    line = np.arange(-m, m + 1)
    lattice = np.array(np.meshgrid(line, line, line)).reshape(3, -1).T
    lattice = lattice[np.any(lattice != 0, axis=1)]
    image_sums.append(np.sum(isotropic_closed(probe - iso_cells[0] * lattice)))
w8, w16 = 8.5**2, 16.5**2
image_error = (w16 * image_sums[1] - w8 * image_sums[0]) / (w16 - w8)
assert np.isclose(iso_errors[0], image_error, rtol=0.01)
iso_slope = np.log(abs(iso_errors[0] / iso_errors[1])) / np.log(60 / 48)
assert abs(iso_slope - 5) < 0.3
iso_coefficients = error_coefficients(probe, ISO)
for L, measured in zip(iso_cells, iso_errors):
    terms = error_terms(iso_coefficients, L)
    assert abs(measured - terms.sum()) < 0.01 * np.abs(terms).sum()

# Cubic cell error against the predicted terms at two probes.
cells = np.array([24.0, 36.0, 48.0, 60.0, 72.0])
periodic = np.array([periodic_potential(points, L, CUBIC) for L in cells])
errors = periodic[:, :2] - isolated[:2]
slopes = -np.diff(np.log(np.abs(errors[:, 0]))) / np.diff(np.log(cells))
coefficients = [error_coefficients(p, CUBIC) for p in points]
for index in (3, 4):
    for p in (0, 1):
        terms = error_terms(coefficients[p], cells[index])
        assert (abs(errors[index, p] - terms.sum())
                < 0.05 * np.abs(terms).sum())
kappa_iso = iso_coefficients[0] / (VOLUME * np.prod(probe))
kappa_cubic = coefficients[0][0] / (VOLUME * np.prod(probe))
assert abs(kappa_cubic) < 0.5 * abs(kappa_iso)
last_corner = error_terms(coefficients[2], cells[-1]).sum()
corner_errors = periodic[:, 2] - periodic[-1, 2] + last_corner

# Cutoff error at the corner, at fixed cell size.
cuts = [periodic_potential(HALF, 24.0, CUBIC, q)[0] for q in (10, 20, 40)]
cut_ratio = (cuts[0] - cuts[1]) / (cuts[1] - cuts[2])
assert abs(cut_ratio - 2) < 0.1
cut_error = periodic[-1, 2] - last_corner - isolated[2]

# Diagonal strain: L^-3 convergence and isotropic solid-angle result.
strain_cells = cells[2:]
strains = np.array([centre_strain(L, CUBIC) for L in strain_cells])
trace = strains.sum(axis=1)
strain_ratio = (trace[1] - trace[0]) / (trace[2] - trace[1])
inverse3 = strain_cells**-3
expected_ratio = (inverse3[1] - inverse3[0]) / (inverse3[2] - inverse3[1])
assert abs(strain_ratio / expected_ratio - 1) < 0.1


def extrapolate(at60, at72):
    return (72.0**3 * at72 - 60.0**3 * at60) / (72.0**3 - 60.0**3)


iso_centre = extrapolate(centre_strain(60.0, ISO), centre_strain(72.0, ISO))
solid = 8 * np.arctan(HALF[0] * HALF[1] / (HALF[2] * np.linalg.norm(HALF)))
iso_exact = MISFIT * (ISO[0] + 2 * ISO[1]) / ISO[0] * solid / (4 * np.pi)
assert np.isclose(iso_centre[2], iso_exact, rtol=2e-3)
elastic_centre = extrapolate(strains[1], strains[2]) - MISFIT

# Independent full-strain grid route, then sizes of neglected effects.
n_grid, grid_cell, blur = 81, 48.0, 0.6
linear = grid_potential(n_grid, grid_cell, blur)
grid_point = np.array([5, 5, 3]) * grid_cell / n_grid
check = periodic_potential(grid_point, grid_cell, CUBIC, blur=blur)[0]
assert np.isclose(linear[5, 5, 3], check, rtol=0.01)
nonlinear = grid_potential(n_grid, grid_cell, blur, quadratic=True)
varied = grid_potential(n_grid, grid_cell, blur, contrast=True)
near = tuple(np.rint(HALF * n_grid / grid_cell).astype(int))
field = np.sqrt(sum(g**2 for g in np.gradient(linear, grid_cell / n_grid)))
mixed = tuple((1 - INDIUM) * a + INDIUM * b for a, b in zip(CUBIC, INAS_C))
mixed_peak = isolated_potential(HALF, mixed)[0]
eps_change = INDIUM * (INAS_EPS - EPS_R) / EPS_R
coupling = E14**2 / (EPS * CUBIC[2] * 1e9)
depth = 30.0
surface = np.max(np.abs(isolated_potential(
    CORNERS + np.array([0, 0, 2 * depth]), CUBIC)))
temperature, density = 300.0, 1e15
debye = np.sqrt(EPS * const.k * temperature
                / (const.e**2 * density * 1e6)) * 1e9

print("Model regime: InGaAs dot in GaAs, rough typical inputs")
print("Dot edges (nm):", *SIZE, "; indium fraction:", INDIUM)
print("Misfit strain:", MISFIT, "; e14 (C/m2):", E14, "; eps_r:", EPS_R)
print("Matrix C11, C12, C44 (GPa):", *CUBIC)
print("Isotropic test C11, C12, C44 (GPa):", *ISO)
print("Probe position (nm):", *probe)
print(f"Isolated probe potential (mV): {isolated[0]*1e3:.5f}")
print(f"Isolated corner potential (mV): {isolated[2]*1e3:.4f}")
print(f"Electron energy at that corner (meV): {-isolated[2]*1e3:.4f}")
print(f"Far-field decay exponent: {far_exponent:.4f}")
for L, err, corner in zip(cells, errors[:, 0], corner_errors):
    print(f"L={L:.0f} nm: cell error probe, corner (mV): "
          f"{err*1e3:.4e}, {corner*1e3:.4e}")
print("Cubic apparent exponents, successive L:", *np.round(slopes, 3))
for L in (48.0, 72.0):
    terms = error_terms(coefficients[0], L) * 1e3
    print(f"L={L:.0f} nm predicted L^-5,L^-7,L^-9 terms, probe (mV): "
          + ", ".join(f"{t:.3e}" for t in terms))
print(f"kappa, isotropic and cubic (V/nm): {kappa_iso:.5f}, {kappa_cubic:.5f}")
print(f"kappa ratio, cubic/isotropic: {kappa_cubic/kappa_iso:.4f}")
print(f"Isotropic exponent, L=48 to 60 nm: {iso_slope:.4f}")
print(f"Isotropic L=48 nm error, Fourier (mV): {iso_errors[0]*1e3:.6f}")
print(f"Isotropic L=48 nm error, images (mV): {image_error*1e3:.6f}")
print(f"Cutoff kmax (1/nm): {KMAX:.1f}")
print(f"Corner cutoff error (mV): {cut_error*1e3:.4f}")
print(f"Cutoff-difference ratio, expected 2: {cut_ratio:.4f}")
print("Centre strain trace, L=48,60,72 nm:", *np.round(trace, 6))
print(f"Strain-difference ratio: {strain_ratio:.4f}")
print(f"Ratio expected for L^-3: {expected_ratio:.4f}")
print(f"Isotropic centre e_zz, Fourier: {iso_centre[2]:.6f}")
print(f"Isotropic centre e_zz, solid angle: {iso_exact:.6f}")
print("Elastic centre strain xx,yy,zz:", *np.round(elastic_centre, 5))
print("Sizes of neglected effects:")
print("Quadratic B114,B124,B156 (C/m2):", B114, B124, B156)
print(f"Grid cell, spacing, blur (nm): {grid_cell}, "
      f"{grid_cell/n_grid:.4f}, {blur}")
print(f"Blurred near-corner potential, linear (mV): {linear[near]*1e3:.3f}")
print(f"Same point, with quadratic term (mV): {nonlinear[near]*1e3:.3f}")
print(f"Largest |potential|, linear (mV): {np.max(np.abs(linear))*1e3:.3f}")
print(f"Largest |potential|, with quadratic (mV): "
      f"{np.max(np.abs(nonlinear))*1e3:.3f}")
print(f"Near-corner potential, e14 contrast (mV): {varied[near]*1e3:.3f}")
print("InAs C11,C12,C44 (GPa):", *INAS_C, "; e14 (C/m2):", INAS_E14)
print(f"Corner potential, mixed elastic constants (mV): {mixed_peak*1e3:.3f}")
print(f"InAs eps_r: {INAS_EPS}; dot permittivity excess (%): "
      f"{eps_change*100:.2f}")
print(f"Electromechanical back-coupling ratio (%): {coupling*100:.3f}")
print(f"Surface depth (nm): {depth}; image estimate (mV): {surface*1e3:.4f}")
print(f"Largest linear blurred field (MV/cm): {np.max(field)*10:.4f}")
print(f"Temperature (K): {temperature}; carriers (cm^-3): {density:.1e}")
print(f"Debye length (nm): {debye:.2f}")
print(f"Thermal energy (meV): {const.k*temperature/const.e*1e3:.3f}")
print("all assertions hold")
```

It prints:

```
Model regime: InGaAs dot in GaAs, rough typical inputs
Dot edges (nm): 12.0 12.0 6.0 ; indium fraction: 0.3
Misfit strain: 0.02 ; e14 (C/m2): -0.2 ; eps_r: 13.0
Matrix C11, C12, C44 (GPa): 120.0 54.0 60.0
Isotropic test C11, C12, C44 (GPa): 120.0 54.0 33.0
Probe position (nm): 3.0 3.0 1.5
Isolated probe potential (mV): 6.44866
Isolated corner potential (mV): 43.4757
Electron energy at that corner (meV): -43.4757
Far-field decay exponent: 1.9961
L=24 nm: cell error probe, corner (mV): -3.3739e-01, -3.1743e+00
L=36 nm: cell error probe, corner (mV): -3.3394e-02, -3.1495e-01
L=48 nm: cell error probe, corner (mV): -6.8353e-03, -6.1582e-02
L=60 nm: cell error probe, corner (mV): -2.0678e-03, -1.8027e-02
L=72 nm: cell error probe, corner (mV): -7.9284e-04, -6.7624e-03
Cubic apparent exponents, successive L: 5.704 5.514 5.358 5.258
L=48 nm predicted L^-5,L^-7,L^-9 terms, probe (mV): -5.351e-03, -1.524e-03, 3.608e-05
L=72 nm predicted L^-5,L^-7,L^-9 terms, probe (mV): -7.046e-04, -8.920e-05, 9.386e-07
kappa, isotropic and cubic (V/nm): -0.76708, -0.11689
kappa ratio, cubic/isotropic: 0.1524
Isotropic exponent, L=48 to 60 nm: 4.9302
Isotropic L=48 nm error, Fourier (mV): -0.033653
Isotropic L=48 nm error, images (mV): -0.033653
Cutoff kmax (1/nm): 20.0
Corner cutoff error (mV): -1.0485
Cutoff-difference ratio, expected 2: 2.0000
Centre strain trace, L=48,60,72 nm: 0.032194 0.03229 0.032333
Strain-difference ratio: 2.2533
Ratio expected for L^-3: 2.2624
Isotropic centre e_zz, Fourier: 0.022432
Isotropic centre e_zz, solid angle: 0.022433
Elastic centre strain xx,yy,zz: -0.01495 -0.01495 0.0023
Sizes of neglected effects:
Quadratic B114,B124,B156 (C/m2): -0.5 -4.0 -0.4
Grid cell, spacing, blur (nm): 48.0, 0.5926, 0.6
Blurred near-corner potential, linear (mV): 34.363
Same point, with quadratic term (mV): 27.387
Largest |potential|, linear (mV): 35.923
Largest |potential|, with quadratic (mV): 30.649
Near-corner potential, e14 contrast (mV): 32.744
InAs C11,C12,C44 (GPa): 83.0 45.0 40.0 ; e14 (C/m2): -0.1
Corner potential, mixed elastic constants (mV): 43.689
InAs eps_r: 15.0; dot permittivity excess (%): 4.62
Electromechanical back-coupling ratio (%): 0.579
Surface depth (nm): 30.0; image estimate (mV): 0.0467
Largest linear blurred field (MV/cm): 0.1360
Temperature (K): 300.0; carriers (cm^-3): 1.0e+15
Debye length (nm): 136.28
Thermal energy (meV): 25.852
all assertions hold
```
